\subsection*{Margin comments on the flat-topped profile}

\paragraph{1. Premises and signs.}
A slab plasma in steady state holds one species of singly charged positive ion, one of singly charged negative ion, and electrons. The electronegative core fills $0\le x\le 2L$ and is symmetric about $x=L$, where the density has its maximum $n_0$. ``Gap'' means the core width $2L$. Fluxes count as positive towards $+x$, and a prime means $d/dx$. The further premises are these.
\begin{itemize}
\item Both ions drift and diffuse at the common temperature $T$, with constant coefficients $D_\pm$ and mobilities given by the Einstein relation.
\item The gas is strongly electronegative, $n_e/n_0\to0$. Quasineutrality then gives $n_+=n_-=n$ to leading order at every fixed $n/n_0>0$.
\item The negative ions are far more mobile, $D_+/D_-\to0$. This limit is taken at fixed $L$, before any limit of a wide gap.
\item The electrons obey a Boltzmann relation at temperature $T_e$, with $T_e/T\to\infty$.
\item Ionization and attachment have uniform frequencies $\nu_{iz}$ and $\nu_{att}$, whose ratio stays bounded. Ions recombine in the volume at the rate $K_{rec}n^2$.
\item The core ends where $n=0$, at $x=0$ and $x=2L$.
\end{itemize}

\paragraph{2. Where the factor 2 comes from.}
With field $E$ and elementary charge $e$, the two ion fluxes are
\begin{equation}
\frac{\Gamma_+}{D_+}=-n'+\frac{neE}{k_BT},\qquad
\frac{\Gamma_-}{D_-}=-n'-\frac{neE}{k_BT}.
\label{fluxes}
\end{equation}
Addition removes the field. After multiplication by $D_+$,
\begin{equation}
\Gamma_++\frac{D_+}{D_-}\Gamma_-=-2D_+n'.
\label{sum}
\end{equation}
Write $G=\nu_{iz}n_e$ and $A=\nu_{att}n_e$. Continuity requires $\Gamma_+'=G-K_{rec}n^2$ and $\Gamma_-'=A-K_{rec}n^2$, so the derivative of \eqref{sum} is
\begin{equation}
2D_+n''+G-K_{rec}n^2+\frac{D_+}{D_-}\left(A-K_{rec}n^2\right)=0.
\end{equation}
The last bracket is bounded. So is $\Gamma_-$, which vanishes at the midplane by symmetry and is the integral of that bracket over a finite distance. In the limit $D_+/D_-\to0$ there remain
\begin{equation}
\Gamma_+=-2D_+n',\qquad 2D_+n''+G-K_{rec}n^2=0.
\label{ode}
\end{equation}
The negative-ion flux need not vanish for this. It is enough that $\Gamma_-/D_-$ does.

\paragraph{3. Why $G$ is uniform.}
In the same limit the second of equations \eqref{fluxes} gives $eE/k_BT=-n'/n$. The Boltzmann relation for electrons is $n_e'/n_e=-eE/k_BT_e=(T/T_e)\,n'/n$, and integration from the midplane, where $n_e=n_{e0}$, yields
\begin{equation}
n_e=n_{e0}\left(\frac{n}{n_0}\right)^{T/T_e}.
\end{equation}
For $T_e/T\to\infty$ this tends to $n_{e0}$ at every fixed $n/n_0>0$. Hence $G$ is a constant in \eqref{ode}.

\paragraph{4. The first integral.}
Multiply \eqref{ode} by $n'$. Since $2n'n''=(n'^2)'$, each term is a derivative:
\begin{equation}
\left(D_+n'^2+Gn-\tfrac13K_{rec}n^3\right)'=0.
\end{equation}
At the midplane $n=n_0$ and $n'=0$, which fixes the constant:
\begin{equation}
D_+n'^2=G(n_0-n)-\tfrac13K_{rec}(n_0^3-n^3).
\label{first}
\end{equation}

\paragraph{5. Why $G=K_{rec}n_0^2$ is a limit.}
At the maximum $n''\le0$, so \eqref{ode} gives $G\ge K_{rec}n_0^2$. Equality is excluded at finite $L$: the constant $n=n_0$ would then solve \eqref{ode} with the same value and slope at $x=L$, and by uniqueness it would be the solution, against $n(0)=0$. Therefore put
\begin{equation}
G=K_{rec}n_0^2(1+\varepsilon),\quad \varepsilon>0,\qquad
u=\frac{n}{n_0},\qquad
\ell=\left(\frac{D_+}{K_{rec}n_0}\right)^{1/2}.
\end{equation}
Equation \eqref{first} becomes
\begin{equation}
\ell^2u'^2=(1-u)\left[1+\varepsilon-\tfrac13(1+u+u^2)\right].
\label{scaled}
\end{equation}
The right side is positive for $0\le u<1$, so $u$ rises steadily from the edge to the midplane. Separate the variables and substitute $u=1-v^2$. The bracket turns into $\varepsilon+v^2r^2$ with $r=(1-v^2/3)^{1/2}$, and
\begin{equation}
\frac{L}{\ell}=\int_0^1\frac{2\,dv}{\sqrt{\varepsilon+v^2r^2}}.
\label{gap}
\end{equation}
This integral decreases steadily with $\varepsilon$, diverges for $\varepsilon\to0$ and vanishes for $\varepsilon\to\infty$. Each $L$ thus has one $\varepsilon$, and $L/\ell\to\infty$ means $\varepsilon\to0$. That is the flat limit.

\paragraph{6. How fast the limit is reached.}
Subtract from \eqref{gap} the integral with $r$ replaced by 1, which equals $2\,\mathrm{arsinh}(\varepsilon^{-1/2})=\ln(4/\varepsilon)+o(1)$. The difference of the integrands grows monotonically as $\varepsilon\to0$, so the limit may be taken under the integral sign. With $v\,dv=-3r\,dr$,
\begin{equation}
\int_0^1 2\left(\frac1{vr}-\frac1v\right)dv
=\int_0^1\frac{2v\,dv}{3r(1+r)}
=\int_{\sqrt{2/3}}^1\frac{2\,dr}{1+r}
=2\ln\frac{2}{1+\sqrt{2/3}}.
\end{equation}
Adding the two parts and solving for $\varepsilon$ gives, for $L/\ell\to\infty$,
\begin{equation}
\varepsilon\simeq\frac{16}{(1+\sqrt{2/3})^2}\,e^{-L/\ell}.
\label{eps}
\end{equation}

\paragraph{7. The edge layer.}
For $\varepsilon=0$ the right side of \eqref{scaled} has a double root at $u=1$:
\begin{equation}
\ell^2u'^2=\tfrac13(1-u)^2(u+2).
\end{equation}
Take the positive root for $u'$ and set $u=3\tanh^2s-2$ with $s>0$. Then $1-u=3\,\mathrm{sech}^2s$, $u+2=3\tanh^2s$ and $u'=6s'\tanh s\,\mathrm{sech}^2s$. The equation reduces to $6s'=3/\ell$, so $s$ is linear in $x$:
\begin{equation}
n=n_0\left[1-3\,\mathrm{sech}^2\left(\frac{x}{2\ell}+s_0\right)\right],
\qquad \tanh s_0=\sqrt{2/3}.
\label{profile}
\end{equation}
The offset $s_0$ follows from $n(0)=0$, which needs $\mathrm{sech}^2s_0=1/3$.

The width can be read in two ways. Far from the edge $3\,\mathrm{sech}^2s\to12e^{-2s}$, so the deficit $n_0-n$ decays as $e^{-x/\ell}$. The missing density, expressed as an equivalent empty strip, has the width
\begin{equation}
\int_0^\infty(1-u)\,dx=6\ell\left(1-\sqrt{2/3}\right)=1.10\,\ell .
\end{equation}

\paragraph{8. The edge flux.}
The outward flux at $x=0$ is $\Gamma_w=2D_+n'(0)$. Setting $n=0$ in \eqref{first} gives, for any gap,
\begin{equation}
\Gamma_w=\left(\tfrac83D_+K_{rec}n_0^3\right)^{1/2}\left(1+\tfrac32\varepsilon\right)^{1/2}.
\label{flux}
\end{equation}
In the flat limit the second factor tends to 1, and
\begin{equation}
\Gamma_w=\left(\tfrac83D_+K_{rec}n_0^3\right)^{1/2}.
\label{result}
\end{equation}
At fixed $n_0$, $D_+$ and $K_{rec}$ the gap enters \eqref{flux} through $\varepsilon$ alone, and by \eqref{eps} this dependence dies out exponentially. The flux is fed by the layer, because integrating the continuity equation over \eqref{profile} returns the same value:
\begin{equation}
\int_0^\infty K_{rec}(n_0^2-n^2)\,dx=2\sqrt{2/3}\,K_{rec}n_0^2\,\ell=\Gamma_w.
\end{equation}

\paragraph{9. Numbers for an SF$_6$ discharge.}
The pressure is 200 mTorr and the midplane density is $n_0=n_+=$ 10¹¹ cm$^{-3}$. The rest is a model: the positive ion is assumed to be SF$_5^+$, of mass $M=$ 127 amu, and gas and ions are assumed to be at $T=$ 300 K. Also assumed are a rate coefficient for momentum loss to the gas, $k_m=$ 10⁻⁹ cm$^3$\,s$^{-1}$, a recombination coefficient $K_{rec}=$ 10⁻⁷ cm$^3$\,s$^{-1}$, and a gap $2L=$ 20 mm. The limits of comment 1 are taken as fulfilled.

The ideal gas law gives $n_g=p/k_BT=$ 6.44 × 10¹⁵ cm$^{-3}$. The collision frequency is $\nu_m=k_mn_g=$ 6.44 × 10⁶ s$^{-1}$. A drag force $M\nu_m$ per unit drift velocity means a mobility $e/M\nu_m$, and the Einstein relation yields
\begin{equation}
D_+=\frac{k_BT}{M\nu_m}=30.5\ \mathrm{cm^2\,s^{-1}}.
\end{equation}
The layer scale is then
\begin{equation}
\ell=\left(\frac{D_+}{K_{rec}n_0}\right)^{1/2}=0.552\ \mathrm{mm}.
\end{equation}
The collision length $(k_BT/M)^{1/2}/\nu_m$ is 0.0218 mm, less than a tenth of $\ell$.

With $L/\ell=$ 18.1, equation \eqref{eps} gives $\varepsilon=$ 6.7 × 10⁻⁸. The finite gap therefore raises the flux by a fraction below $3\varepsilon/4=$ 5.0 × 10⁻⁸. From \eqref{result}, the positive-ion flux leaving each edge of the model core is $\Gamma_w=$ 9.02 × 10¹³ cm$^{-2}$\,s$^{-1}$.